# Must PAW projectors vanish outside the augmentation sphere?

The PAW transformation adds to a pseudo wave function $\tilde\psi$ a finite number of corrections,

$$\psi(r)=(T\tilde\psi)(r)=\tilde\psi(r)+\sum_k c_k\,\Delta_k(r),\qquad \Delta_k=\phi_k-\tilde\phi_k,\qquad c_k=\int \tilde p_k\,\tilde\psi\,dr' .$$

For normalised radial functions $u=rR$, each of $\psi,\tilde\psi,\phi_k,\tilde\phi_k$ has dimension length$^{-1/2}$, and the duality condition $\langle\tilde p_i|\tilde\phi_j\rangle=\delta_{ij}$ gives the projectors the same dimension. The $c_k$ are therefore pure numbers, and their integration variable is a dummy. The only objects in $\psi-\tilde\psi$ that depend on $r$ are the $\Delta_k$, so the region where $\psi=\tilde\psi$ can only be set by them.

Two invariances fix the form of what a projector can do instead. Duality is unchanged by $\tilde p\to\tilde p+\lambda t$ whenever $\langle t|\tilde\phi\rangle=0$, and such a $t$ may live anywhere. If an environment turns the atomic $\phi$ into $\phi f$, a factor $f$ that is constant over the support of the projector only rescales the function there, so an error caused by the environment must depend on how $f$ varies under the projector. The lowest candidates are an energy times the linear functional $\langle t|\phi f\rangle$, of either sign, and an energy times a variance of $f$, of one sign. Both occur, and the energy in front is $B=\langle\tilde\phi|\tilde h-\varepsilon|\tilde\phi\rangle$, defined below.

## The counter-example

Gaussian units are used. Numbers are in $a_0=\hbar^2/me^2$ and $\mathrm{Ha}=e^2/a_0=27.2114$ eV. All functions are real, the problem is one electron in fixed spherical potentials, and only the s channel is treated.

The atom is hydrogen: $H=-\frac{\hbar^2}{2m}\frac{d^2}{dr^2}+v$, $v=-e^2/r$, $\phi=2a_0^{-3/2}\,r\,e^{-r/a_0}$, $\varepsilon=-0.5$ Ha. With $r_c=1\,a_0$, the pseudo partial wave equals $\phi$ for $r>r_c$, and inside it is the odd polynomial that matches $\phi$ and three derivatives at $r_c$. In units of $a_0$,

$$\tilde\phi=1.39488\,r-1.05765\,r^3+0.50583\,r^5-0.1073\,r^7 .$$

The coefficients sum to $0.73576$, the value $2\exp(-1)$ of $\phi(r_c)$. The polynomial is positive on $(0,r_c]$, since there it exceeds $r\,(1.39488-1.05765-0.1073)$. By construction $\Delta=0$ for $r>r_c$.

The local pseudopotential is $\tilde v=\tilde v_0+u$. Here $\tilde v_0=-\frac{e^2}{8r_c}(15-10x^2+3x^4)$ with $x=r/r_c$ inside $r_c$, which matches $v$ and two derivatives at $x=1$, and $\tilde v_0=v$ outside. The bump $u=u_0(1-r^2/R_p^2)^3$ for $r<R_p$ has the model parameters $u_0=0.5$ Ha and $R_p=3\,a_0$. With $\tilde h=-\frac{\hbar^2}{2m}\frac{d^2}{dr^2}+\tilde v$,

$$\chi=(\tilde h-\varepsilon)\tilde\phi=\chi_0+u\tilde\phi,\qquad B=\langle\tilde\phi|\chi\rangle,\qquad \tilde p=\chi/B ,$$

where $\chi_0$ is the function obtained for $u=0$. It vanishes beyond $r_c$, because there $\tilde\phi=\phi$, $\tilde v_0=v$ and $(H-\varepsilon)\phi=0$. The projector is dual to $\tilde\phi$ by the definition of $B$ and reaches to $3\,a_0$. One finds $B=0.35397$ Ha, and the part of $\int\tilde p\,\tilde\phi\,dr=1$ that lies beyond $r_c$ is $0.2978$.

An environment is added whose exact solution is known. Let $f=1+a\,g$, where $g=10s^3-15s^4+6s^5$ and $s=(r-r_1)/(r_2-r_1)$ rises from 0 to 1 between $r_1\ge r_c$ and $r_2$, with $g=0$ below and $g=1$ above. The potential $w$ is chosen so that $(H+w-\varepsilon)\phi f=0$. Expanding the second derivative,

$$-\frac{\hbar^2}{2m}\left(\phi''f+2\phi'f'+\phi f''\right)+(v-\varepsilon)\phi f+w\,\phi f=0 .$$

The terms $-\frac{\hbar^2}{2m}\phi''f+(v-\varepsilon)\phi f$ cancel by the atomic equation, which leaves

$$w=\frac{\hbar^2}{m}\left[\frac{\phi' f'}{\phi f}+\frac{f''}{2f}\right],\qquad \frac{\phi'}{\phi}=\frac1r-\frac1{a_0}.$$

This $w$ is nonzero only on $r_1<r<r_2$. For $a>-1$ the function $\phi f$ has no node, so it is the ground state and its energy is still $\varepsilon$. The environment changes the shape of the state without changing its energy, which removes the usual energy dependence of the partial waves from the problem. The parameters $a=0.5$, $r_1=1.5\,a_0$, $r_2=2.5\,a_0$ give a strong model potential, between $-1.17$ and $1.26$ Ha, and $N=\int\phi^2f^2dr=1.296146$.

The pseudo function belonging to $\psi=\phi f$ obeys $\tilde\psi=\psi-c\Delta$. Applying $\langle\tilde p|$ gives $c=\langle\tilde p|\psi\rangle-c\langle\tilde p|\Delta\rangle$, and duality gives $1+\langle\tilde p|\Delta\rangle=\langle\tilde p|\tilde\phi\rangle+\langle\tilde p|\Delta\rangle=\langle\tilde p|\phi\rangle$, so

$$c=\frac{\langle\tilde p|\phi f\rangle}{\langle\tilde p|\phi\rangle}.$$

Since $f=1$ wherever $\Delta\neq0$, the numerator is $\langle\tilde p|\tilde\phi f\rangle+\langle\tilde p|\Delta\rangle$. With $\langle f\rangle\equiv\langle\tilde p|\tilde\phi f\rangle=1.01026$ and $\langle\tilde p|\phi\rangle=1.03163$,

$$c=\frac{1.01026+0.03163}{1.03163}=1.009945 .$$

The projector has sampled the shell and returned a $c$ about 1% above the value 1 that describes $\psi$ inside the sphere. Nevertheless $\tilde\psi=\psi-c\Delta=\psi$ for all $r>r_c$, since $\Delta$ is zero there whatever $c$ is. The program printed after this text checks this without using the formula: it diagonalises $T^\dagger(H+w)T$ against $T^\dagger T$ in a finite-element basis and finds $E=-0.500000000$ Ha and $\max_{r>r_c}|\tilde\psi-\psi|=3\times10^{-12}\,a_0^{-1/2}$ for normalised $\psi$, the same round-off level as for the local projector $\tilde p_0=\chi_0/B_0$.

The damage is inside. There $\psi=\phi$, so $\tilde\psi=\phi-c(\phi-\tilde\phi)=c\tilde\phi+(1-c)\phi$. The odd polynomial has $\tilde\phi''(0)=0$, whereas $\phi''(0)=-4a_0^{-5/2}$ equals $2R'(0)$, twice the slope of the nuclear cusp of $R=\phi/r$. Hence $\tilde\psi''(0)/\phi''(0)=1-c=-0.009945$, and the curvature of the diagonalised eigenvector, rescaled by $\sqrt N$, gives the same six digits. The pseudo function keeps about 1% of the cusp, with inverted sign because $c>1$.

The opposite arrangement fails. Take $\tilde\phi$ matched at $2\,a_0$ and a dual projector confined to $r<1\,a_0$. Then $f=1$ under the projector, $c=1$, and the normalised functions differ by $\Delta/\sqrt N$ on $1\,a_0<r<2\,a_0$. The diagonalisation confirms this form, with a largest difference of $0.075\,a_0^{-1/2}$.

## The general statement

Let $\phi_k,\tilde\phi_k,\tilde p_k$, $k=1,\dots,n$, be partial waves with $H\phi_k=\varepsilon_k\phi_k$ and dual projectors of arbitrary support. Let $\chi_k=(\tilde h-\varepsilon_k)\tilde\phi_k$, and let $w=0$ wherever any $\Delta_k\ne0$.

1. $T\tilde\psi=\tilde\psi$ at $r$ for every $\tilde\psi$ if and only if $\Delta_k(r)=0$ for all $k$.
2. If $\det\langle\tilde p_i|\phi_j\rangle\neq0$, the equation $T^\dagger(H+w-E)T\tilde\psi=0$ has the exact spectrum.
3. The PAW operators $\tilde H,\tilde O$ differ from $T^\dagger(H+w)T$, $T^\dagger T$ by terms containing the remainder $\delta=\tilde\psi-\sum_kc_k\tilde\phi_k$, and they reproduce the free atom at $\varepsilon_k$ if and only if $\chi_k$ lies in the span of the projectors.
4. For one wave, an extended projector $\chi/B$ is exact for the free atom at its reference energy and, in the solvable environment and provided $\chi\ge0$ and $\tilde O$ is positive, raises the energy at second order in the variation of $f$ under it. A dual tail added to a local projector lowers the free-atom energy at second order in the tail and shifts the energy in the environment at first order.

Extension thus leaves $T\tilde\psi=\tilde\psi$ outside the sphere and the spectrum of $T^\dagger(H+w)T$ intact, but in $\tilde H$ both kinds cause an error in the environment: quadratic in the variation of $f$ for the first, linear in the tail for the second.

### Support and invertibility

If every $\Delta_k(r)=0$, then $\psi(r)-\tilde\psi(r)=\sum_kc_k\Delta_k(r)=0$. Conversely, the choice $\tilde\psi=\tilde\phi_j$ has $c_k=\delta_{kj}$ by duality, so equality for all $\tilde\psi$ forces $\Delta_j(r)=0$ for each $j$. This proves part 1, and no property of the projectors other than duality was used.

For part 2, apply $\langle\tilde p_i|$ to $\tilde\psi+\sum_jc_j\Delta_j=\psi$. The result is $\sum_jM_{ij}c_j=\langle\tilde p_i|\psi\rangle$ with $M_{ij}=\delta_{ij}+\langle\tilde p_i|\Delta_j\rangle=\langle\tilde p_i|\phi_j\rangle$. If $\det M\ne0$, each $\psi$ has exactly one preimage $\tilde\psi=\psi-\sum_jc_j\Delta_j$. Since $T\Delta_j=\sum_i\Delta_iM_{ij}$ and $T-1$ maps everything into the span of the $\Delta_i$, one has $\det T=\det M$; the program tests this on its quadrature grid. Now let $F=(H+w-E)T\tilde\psi$ and suppose $T^\dagger F=F+\sum_i\tilde p_i\,d_i=0$ with $d_i=\langle\Delta_i|F\rangle$. Applying $\langle\Delta_j|$ gives $\sum_id_iM_{ij}=0$, hence $d=0$ and $F=0$: the function $T\tilde\psi$ solves the all-electron equation. The test with two generic extended projectors for the 1s and 2s waves has $\det T=1.03408$ and again returns $-0.500000000$ Ha.

Neither proof uses spherical symmetry. With several atoms the index runs over sites as well and part 1 holds outside all spheres. The matrix $\delta+\langle\tilde p|\Delta\rangle$ acquires off-site blocks as soon as a projector reaches into a neighbour's sphere, and invertibility is then a property of the geometry and no longer of the atom alone.

### What the PAW Hamiltonian leaves out

Let $\Omega$ be a sphere containing the supports of all $\Delta_k$ and of $v-\tilde v$. Define

$$D_{ij}=\int_\Omega\Big[\tfrac{\hbar^2}{2m}\big(\phi_i'\phi_j'-\tilde\phi_i'\tilde\phi_j'\big)+v\phi_i\phi_j-\tilde v\tilde\phi_i\tilde\phi_j\Big]dr,\qquad Q_{ij}=\int_\Omega\big(\phi_i\phi_j-\tilde\phi_i\tilde\phi_j\big)dr,$$

$$\tilde H=\tilde h+w+\sum_{ij}|\tilde p_i\rangle D_{ij}\langle\tilde p_j|,\qquad \tilde O=1+\sum_{ij}|\tilde p_i\rangle Q_{ij}\langle\tilde p_j| .$$

Write $\psi^1=\sum c_k\phi_k$ and $\tilde\psi^1=\sum c_k\tilde\phi_k$. Then $\tilde\psi=\tilde\psi^1+\delta$ and $\psi=\tilde\psi+\psi^1-\tilde\psi^1=\psi^1+\delta$, with the same $\delta$. Compare $\langle\psi|H+w-E|\psi\rangle$ with $\langle\tilde\psi|\tilde H-E\tilde O|\tilde\psi\rangle$, kinetic terms in gradient form. Outside $\Omega$ the local integrands coincide. The $w$ terms coincide everywhere, because $\psi=\tilde\psi$ where $w\neq0$. Inside $\Omega$,

$$\langle\psi|H-E|\psi\rangle_\Omega=\langle\psi^1|H-E|\psi^1\rangle_\Omega+2\langle\delta|H-E|\psi^1\rangle_\Omega+\langle\delta|H-E|\delta\rangle_\Omega ,$$

and the same expansion holds for $\tilde\psi$ with $\tilde h$ and $\tilde\psi^1$. The difference of the first terms is $\sum c_i(D_{ij}-EQ_{ij})c_j$, which the nonlocal part of $\tilde H-E\tilde O$ supplies exactly. In the last terms the kinetic energy cancels and $\langle\delta|v-\tilde v|\delta\rangle$ remains. In the cross terms, partial integration moves the derivative off $\delta$. The surface terms $\frac{\hbar^2}{2m}\delta\,\phi_k'$ and $\frac{\hbar^2}{2m}\delta\,\tilde\phi_k'$ vanish at $r=0$, where $\delta=0$, and cancel at the surface of $\Omega$, where the slopes are equal. Then $(H-E)\phi_k=(\varepsilon_k-E)\phi_k$ and $(\tilde h-E)\tilde\phi_k=\chi_k+(\varepsilon_k-E)\tilde\phi_k$ give

$$\langle\psi|H+w-E|\psi\rangle-\langle\tilde\psi|\tilde H-E\tilde O|\tilde\psi\rangle=2\sum_kc_k\big[(\varepsilon_k-E)\langle\Delta_k|\delta\rangle-\langle\chi_k|\delta\rangle\big]+\langle\delta|v-\tilde v|\delta\rangle .$$

For an unnormalised trial function, two waves, generic extended projectors and $E=-0.3$ Ha, the three terms are $0.00056879+0.00842585-0.00113730=0.00785734$ Ha, against $0.00785735$ Ha for the left side evaluated from its definition.

Duality gives $\langle\tilde p_i|\delta\rangle=c_i-c_i=0$. If $\chi_k$ lies in the span of the projectors, the term $\langle\chi_k|\delta\rangle$ therefore vanishes, and at $E=\varepsilon_k$ the contribution of that wave linear in $\delta$ is gone.

The same condition decides whether the free atom ($w=0$) is reproduced. The partial integration just used, with $\phi_i,\tilde\phi_i$ in place of $\delta$, gives $D_{ik}-\varepsilon_kQ_{ik}=0-\langle\tilde\phi_i|\chi_k\rangle$. With $\langle\tilde p_j|\tilde\phi_k\rangle=\delta_{jk}$,

$$(\tilde H-\varepsilon_k\tilde O)\tilde\phi_k=\chi_k+\sum_i\tilde p_i\,(D_{ik}-\varepsilon_kQ_{ik})=\chi_k-\sum_i\tilde p_i\langle\tilde\phi_i|\chi_k\rangle .$$

If this vanishes, $\chi_k$ is a combination of projectors. Conversely, for $\chi_k=\sum_jb_j\tilde p_j$ duality gives $\langle\tilde\phi_i|\chi_k\rangle=b_i$ and the right side is zero. This completes part 3 and shows in what sense projectors can be required to be localised. If $\tilde v=v$ beyond $r_c$, all $\chi_k$ vanish there. If they are also linearly independent, $n$ projectors whose span contains them span the same space and vanish there too. Localisation then follows from asking $\tilde H$ to be exact at the reference energies, which is a different demand from $T\tilde\psi=\tilde\psi$. For one wave $D-\varepsilon Q=-B$. The local hydrogen set has $D=-0.130198$ Ha and $Q=0.019320$, so $-(D-\varepsilon Q)=0.130198-0.5\times0.019320=0.12054$ Ha, in agreement with $B_0=0.120537$ Ha.

This part has shown that the region where $T\tilde\psi=\tilde\psi$ is set by the $\Delta_k$ alone, that the transformed problem keeps the exact spectrum when $\det\langle\tilde p_i|\phi_j\rangle\neq0$, and that $\tilde H,\tilde O$ reproduce the free atom at $\varepsilon_k$ exactly when $\chi_k$ lies in the span of the projectors. What remains is part 4 of the general statement: the errors that an extended projector $\chi/B$ and a dual tail added to a local projector cause in $\tilde H$.

Numerical values quoted here were computed with a short program.
